# When a Screened Wannier Exciton Loses Its Last Bound State

## The problem

An electron and a hole in a semiconductor form a Wannier exciton. Free carriers screen their attraction. Model the pair by an isotropic reduced mass $m_r$ (in electron masses), a dielectric constant $\varepsilon$ and, in atomic units, the static potential

$$V(r)=-\frac{e^{-r/\lambda}}{\varepsilon r}.$$

1. Reduce the radial equation to a form with one parameter, and show that a single critical screening length separates binding from no binding.
2. Find that length numerically, in exciton Bohr radii $a_X=\varepsilon/m_r$.
3. Enclose it between two bounds calculated by hand.
4. An n-type ZnO film at 300 K has, roughly, $\varepsilon=8.5$, electron mass $m_e=0.28$ and hole mass 0.6. At what electron density does this model lose its exciton?

## Hints

**For 1.** Measure $r$ in units of $\lambda$. At zero energy the solution outside the potential is a straight line. Ask what a node in it implies.

**For 2.** The solution that vanishes at the origin is fixed up to a factor. Integrate it outward and watch its final slope.

**For 3.** A trial function for a state at threshold should tend to a constant. For the other bound, turn the threshold equation into an integral equation and sum the squares of its eigenvalues.

**For 4.** A slowly varying potential energy $U$ changes the electron density by $-(\partial n/\partial\zeta)U$, where $\zeta$ is the chemical potential. At 300 K neither the Boltzmann nor the zero-temperature formula need be accurate.

## Solution

### 1. One parameter and one threshold

The relative motion obeys

$$-\frac{1}{2m_r}\nabla^2\psi-\frac{e^{-r/\lambda}}{\varepsilon r}\psi=E\psi .$$

With lengths in units of $a_X=\varepsilon/m_r$, both terms on the left acquire the factor $m_r/\varepsilon^2$. Take this as the energy unit; it is twice the exciton Rydberg $R_X$. From here to the end of part 3, $r$ and $\lambda$ are in units of $a_X$. For an s state, $u=r\psi$ satisfies

$$-\tfrac12u''-\frac{e^{-r/\lambda}}{r}u=Eu,\qquad u(0)=0 .$$

Put $x=r/\lambda$, so that $d^2/dr^2=\lambda^{-2}d^2/dx^2$, and multiply by $-2\lambda^2$. With primes now meaning $d/dx$,

$$u''=(k^2-g\,w)\,u,\quad w=\frac{e^{-x}}{x},\quad g=2\lambda,\quad k^2=-2\lambda^2E. \tag{1}$$

**The threshold is unique.** If $\lambda$ grows, $V$ becomes more negative at every $r$. The old ground state, used as a trial function, then has a lower energy than before. If one $\lambda$ binds, every larger one does too.

**The last state is an s state.** For angular momentum $l$ the radial energy contains the extra positive term $l(l+1)/(2r^2)$. Take the radial function of a bound state with $l>0$ as an s-wave trial function: this term is absent and the energy is lower. An s state is therefore bound whenever any other state is.

**A node signals binding.** Let $u_0$ be the zero-energy solution that starts upward from the origin.

Suppose it has a first node at $x_1$. Cut it off there and set it to zero beyond. Integration by parts gives

$$\int_0^{x_1}u_0'^2dx=\big[u_0u_0'\big]_0^{x_1}-\int_0^{x_1}u_0u_0''dx=g\int_0^{x_1}w\,u_0^2dx ,$$

so this trial function has zero energy. It has a kink and cannot be an eigenfunction, so the ground-state energy is below zero.

Suppose instead that $u_0$ has no node and yet a bound ground state $v>0$ exists. Then

$$(u_0v'-vu_0')'=u_0v''-vu_0''=k^2u_0v>0 .$$

The bracket on the left vanishes at the origin. It also vanishes at infinity, because $v$ decays exponentially while $u_0$ grows at most linearly. The integral of a positive function would be zero, which is impossible.

As $g$ rises from zero, the first node cannot appear at a finite point: there $u_0$ and $u_0'$ would vanish together, and so would the whole solution. The node comes in from infinity, when the outer line becomes flat. The threshold condition is

$$u_0'(\infty)=0\quad\text{at } g=g_c=2\lambda_c. \tag{2}$$

At $\lambda_c$ itself $u_0$ tends to a nonzero constant and cannot be normalized. Binding thus requires $\lambda>\lambda_c$.

### 2. The numerical solution

The point $x=0$ needs a series. Insert $u_0=x+c_2x^2+\dots$ into (1) with $k=0$. At lowest order the left side is $2c_2$ and the right side is $-g(1/x)x=-g$, so

$$u_0=x-\tfrac12gx^2+\dots,\qquad u_0'=1-gx+\dots$$

Start at $x=10^{-4}$ with these values and integrate to $x=30$, where $w\approx3\times10^{-15}$ and the slope has settled. Two runs give

- $\lambda=0.80$: final slope $+0.02370$, no binding;
- $\lambda=0.88$: final slope $-0.02208$, binding.

A straight line between them crosses zero at

$$0.80+0.08\times\frac{0.02370}{0.02370+0.02208}=0.841 .$$

Root finding on the slope itself gives $g_c=1.679808$, or

$$\boxed{\lambda_c=0.8399\,a_X}$$

Its inverse is $1.1906/a_X$. The size is understandable: confinement within $\lambda$ costs about $1/(2\lambda^2)$ and gains about $1/\lambda$, and these balance at a length of order one half.

The same integration, with $l(l+1)/x^2$ added for p states, places the 2p threshold at $4.541\,a_X$ and the 2s threshold at $3.224\,a_X$. As screening strengthens, 2p goes first of these three, then 2s, then 1s.

The binding energies below come from diagonalization in a basis of exponentials times polynomials.

| $\lambda/a_X$ | binding$/R_X$ |
|---|---|
| 10 | 0.8141 |
| 5 | 0.6536 |
| 2 | 0.2962 |
| 1 | 0.0206 |
| 0.9 | 0.0035 |

The weak-screening end can be checked by hand. Expand the exponential:

$$-\frac{e^{-r/\lambda}}r=-\frac1r+\frac1\lambda-\frac{r}{2\lambda^2}+\frac{r^2}{6\lambda^3}-\dots$$

The hydrogen ground state has $\langle r\rangle=3/2$ and $\langle r^2\rangle=3$. First-order perturbation theory gives $E=-\frac12+\frac1\lambda-\frac{3}{4\lambda^2}+\frac1{2\lambda^3}$. Since $R_X$ is half an energy unit, the binding is $-2E$:

$$\frac{\text{binding}}{R_X}\approx1-\frac2\lambda+\frac3{2\lambda^2}-\frac1{\lambda^3}.$$

At $\lambda=10$ this is 0.814, in agreement with the table. The constant $1/\lambda$ does most of the work: weak screening raises the level almost rigidly.

### 3. Two bounds by hand

**Upper bound.** In the variable $x$, the energy of a trial function has the sign of $\int u'^2dx-g\int wu^2dx$. A function that tends to a constant may be used: let it fall linearly to zero over a distance $L$ far outside the potential. This adds a term of order $1/L$, as small as desired. Take $u=1-e^{-bx}$. Then

$$\int_0^\infty u'^2dx=b^2\int_0^\infty e^{-2bx}dx=\frac b2 .$$

For the other integral use $\int_0^\infty(e^{-\alpha x}-e^{-\beta x})dx/x=\ln(\beta/\alpha)$:

$$\int_0^\infty wu^2dx=\int_0^\infty\frac{e^{-x}-2e^{-(1+b)x}+e^{-(1+2b)x}}{x}dx$$
$$=\ln(1+b)-\ln\frac{1+2b}{1+b}=\ln\frac{(1+b)^2}{1+2b}.$$

With $b=3/2$ the logarithm is $\ln(25/16)=2\ln(5/4)$. Binding is certain once $g>\frac{3/4}{2\ln(5/4)}$, so

$$\lambda_c\le\frac{3}{16\ln(5/4)}=0.8403 .$$

**Lower bound.** At threshold $u'(\infty)=0$, so $u'(x)=g\int_x^\infty wu\,dx'$. Integrate once more from the origin. A source at $x'$ contributes over a length $x$ if $x<x'$, and over $x'$ otherwise:

$$u(x)=g\int_0^\infty\min(x,x')\,w(x')\,u(x')\,dx'.$$

Multiplication by $\sqrt{w(x)}$ makes the kernel $\sqrt{w(x)}\min(x,x')\sqrt{w(x')}$, which is real and symmetric. Its eigenvalues are $1/g_i$, one for each s-state threshold. The sum of their squares is the double integral of the squared kernel. The two halves $x<z$ and $x>z$ contribute equally:

$$\sum_i\frac1{g_i^2}=2\int_0^\infty dz\,\frac{e^{-z}}z\int_0^zx\,e^{-x}dx .$$

The inner integral is $1-(1+z)e^{-z}$, hence

$$\sum_i\frac1{g_i^2}=2\int_0^\infty\frac{e^{-z}-e^{-2z}}zdz-2\int_0^\infty e^{-2z}dz=2\ln2-1 .$$

One term is smaller than the sum, so $g_c>(2\ln2-1)^{-1/2}$ and

$$0.8044<\lambda_c\le0.8403 .$$

The numerical root lies inside, close to the upper bound.

### 4. The electron density in the film

Return to atomic units. Electrons respond to a potential energy $U$ by $\delta n=-(\partial n/\partial\zeta)U$, for weak and slowly varying $U$. Poisson's equation for the potential energy of an electron is $\nabla^2U=-(4\pi/\varepsilon)\,\delta n$ away from the source, so

$$\nabla^2U=\frac{U}{\lambda^2},\qquad\frac1{\lambda^2}=\frac{4\pi}\varepsilon\frac{\partial n}{\partial\zeta}. \tag{3}$$

The decaying spherical solution is the Yukawa form. For a parabolic band let $k_T=\sqrt{2m_ek_BT}$, $\eta=\zeta/k_BT$ and $f=1/(e^{s^2-\eta}+1)$. Then

$$n=\frac{k_T^3}{\pi^2}\int_0^\infty s^2f\,ds,\qquad\frac{\partial n}{\partial\zeta}=\frac{m_ek_T}{\pi^2}\int_0^\infty f\,ds .$$

The second follows from the first through $\partial f/\partial\eta=-(1/2s)\,\partial f/\partial s$ and one integration by parts.

The reduced mass is $0.28\times0.6/0.88=0.1909$. Hence $a_X=8.5/0.1909=44.5$ Bohr radii $=2.356$ nm, and $R_X=0.0360$ eV. The critical length is

$$\lambda_c=0.8399\times2.356\ \text{nm}=1.98\ \text{nm}=19.8\ \text{Å},$$

or 37.4 Bohr radii. Two limits can be worked by hand.

*Boltzmann limit.* Here $\partial n/\partial\zeta=n/k_BT$. With $k_BT=0.02585$ eV $=9.50\times10^{-4}$ hartree,

$$n=\frac{\varepsilon k_BT}{4\pi\lambda_c^2}=\frac{8.5\times9.50\times10^{-4}}{4\pi(37.4)^2}=4.6\times10^{-7}$$

per cubic Bohr radius, or $3.1\times10^{18}$ cm$^{-3}$.

*Zero temperature.* Here $n=k_F^3/3\pi^2$ and $\partial n/\partial\zeta=m_ek_F/\pi^2$. Equation (3) gives $k_F=\pi\varepsilon/(4m_e\lambda_c^2)=0.0170$ and $n=1.1\times10^{18}$ cm$^{-3}$.

With full Fermi statistics, the solution of (3) is

$$n_c=4.3\times10^{18}\ \text{cm}^{-3},\qquad\eta=0.56 .$$

This exceeds both limits, for a reason that can be derived. First, $k_BT\,\partial n/\partial\zeta$ is a sum of $f(1-f)$ over states, which is less than the sum of $f$; more electrons are needed than Boltzmann statistics suggests. Second, a given $\lambda$ fixes the area $\int f\,dk$. With $f\le1$, the integral $\int k^2f\,dk$ is smallest when that area is packed into a step, as at zero temperature. Thermal spreading therefore raises the density.

Equation (3) is stretched at this density. At $r=\lambda_c$ the potential energy is already about $1.2\,k_BT$ in size, and a sphere of that radius holds on average only 0.14 electron. The value of $n_c$ is thus a result of the linear screening model, not a precise prediction for the material.

At 300 K a lightly doped film with $10^{17}$ cm$^{-3}$ has $\lambda=11.1$ nm $=4.70\,a_X$. Its exciton survives in the model with a binding of 0.023 eV, slightly below $k_BT$. A transparent conductor with $5\times10^{20}$ cm$^{-3}$ has $\lambda=0.72$ nm $=0.30\,a_X$, far below the threshold. The attraction has not vanished there, but in this model, which ignores Pauli blocking, it holds no bound pair.

## Variation 1: how does the binding energy vanish?

Let $u_0$ be the threshold solution, scaled to $u_0(\infty)=1$, and let $u$ be the bound state at $g$ slightly above $g_c$. From (1),

$$(u_0'u-u_0u')'=u_0''u-u_0u''=(g-g_c)\,w\,u\,u_0-k^2u\,u_0 .$$

The bracket on the left vanishes at both ends, so

$$(g-g_c)\int_0^\infty w\,u\,u_0\,dx=k^2\int_0^\infty u\,u_0\,dx .$$

Near threshold $u\approx u_0$ inside the potential, while outside $u\approx e^{-kx}$. The right side is dominated by the long tail and tends to $k^2\times1/k=k$. To leading order

$$k=I\,(g-g_c),\qquad I=\int_0^\infty w\,u_0^2\,dx=0.4412 .$$

At $g-g_c=0.01$ the computed ratio $k/(g-g_c)$ is 0.4415. Since, with $\lambda$ again in units of $a_X$, the binding in units of $R_X$ is $-2E=k^2/\lambda^2$ and $g-g_c=2(\lambda-\lambda_c)$,

$$\frac{\text{binding}}{R_X}\approx\left[\frac{2I(\lambda-\lambda_c)}{\lambda}\right]^2 .$$

At $\lambda=0.9$ this is $(0.8824\times0.0601/0.9)^2=0.00347$, about one per cent below the computed 0.00352. The level meets the continuum with zero slope, and its decay length $\lambda/k$ diverges. At $\lambda=0.9$ that length is already $1/\sqrt{0.00352}\approx17\,a_X$. A disturbance of only a few thousandths of $R_X$ is then comparable with the binding.

## Variation 2: what if the electron gas also blocks states?

Work in momentum space, with $p$ in units of $1/\lambda$. At $E=0$ the equation of part 1 becomes

$$p^2\psi(\mathbf p)=g\int\frac{d^3p'}{(2\pi)^3}\frac{4\pi}{|\mathbf p-\mathbf p'|^2+1}\,\psi(\mathbf p').$$

For an s state the angular integral over $c=\cos\theta$ is

$$\int_{-1}^1\frac{dc}{p^2+p'^2-2pp'c+1}=\frac{\Lambda}{2pp'},\qquad\Lambda=\ln\frac{(p+p')^2+1}{(p-p')^2+1}.$$

With $\phi=p^2\psi$, and the factors $4\pi\cdot2\pi/(2\pi)^3=1/\pi$ collected,

$$\phi(p)=g\int_0^\infty\frac{\Lambda(p,p')}{2\pi pp'}\,\phi(p')\,dp'.$$

The largest eigenvalue of this kernel is $1/g_c$. It gives $\lambda_c=0.83990\,a_X$, the same as outward integration.

Two corrections now fit in. An electron state already filled with probability $f$ is available with weight $N=1-f$, which multiplies the interaction term. Setting $\phi=p^2\psi/\sqrt N$ keeps the kernel symmetric, with an extra factor $\sqrt{N(p)N(p')}$. Also, electrons screen short waves less well than long ones. In the random-phase approximation the 1 in $Q^2+1$, with $Q=|\mathbf p-\mathbf p'|$, is replaced by $K(Q)$, the static response of the free gas divided by its value at $Q=0$. Because $Q\,dQ=-pp'\,dc$,

$$\Lambda\to2\int_{|p-p'|}^{p+p'}\frac{Q\,dQ}{Q^2+K(Q)} .$$

Both $\lambda$ and $f$ depend on density, so the density is varied until $2\lambda/a_X$ equals the inverse of the largest eigenvalue. For the film at 300 K the critical density becomes

- $5.0\times10^{18}$ cm$^{-3}$ with the corrected screening;
- $2.2\times10^{18}$ cm$^{-3}$ with blocking as well.

A finer mesh moves the last value by 0.0004 per cent. The exchange energy of the electron gas, which also depends on momentum, is left out; with the same screened interaction it would lower that value by about 6 per cent with free-electron occupations. Blocking is the stronger effect: at the Yukawa critical density the lowest electron state is already 64 per cent full.

**The model beside a real film.** Conducting ZnO:Al films typically hold some $10^{20}$ to $10^{21}$ electrons per cm$^3$, so $5\times10^{20}$ is a representative value. One insecure input is $\varepsilon$. The value $\varepsilon=8.5$ assumes a lattice that follows the pair fully, which requires a binding far below the LO phonon energy. The unscreened binding of 0.036 eV is only a factor of two below the rough phonon energy of 0.072 eV. The opposite extreme, the rough high-frequency value 3.7, gives $R_X=0.19$ eV and a Yukawa critical density of $1.8\times10^{19}$ cm$^{-3}$. The measured binding in ZnO, roughly 0.06 eV, lies between the two. The masses matter too. With $\varepsilon=8.5$, raising the electron mass by ten per cent gives $4.9\times10^{18}$ cm$^{-3}$, and raising the hole mass from 0.6 to 1.0 gives $6.5\times10^{18}$ cm$^{-3}$. Anisotropy of the masses is not treated. Static screening is also doubtful for a well-bound pair, since the plasmon energy at $n_c$, estimated with $\varepsilon=8.5$, is 0.050 eV, not far above $R_X$. This estimate is itself rough so near the LO phonon: the coupled plasmon-phonon modes lie near 0.037 and 0.098 eV. Scattering affects what can be seen: a rough film mobility of 30 cm$^2$/Vs implies a width $\hbar/\tau=0.14$ eV for a free electron, nearly four times $R_X$. An exciton line as broad as that would not stand apart from the continuum even below $n_c$, but the exciton is neutral and its width need not equal that of a free electron. The critical densities quoted so far for 300 K run from about $2\times10^{18}$ to $2\times10^{19}$ cm$^{-3}$. Combining $\varepsilon=3.7$ with the corrected screening, but without blocking, raises the upper end to about $2.8\times10^{19}$ cm$^{-3}$, and a hole mass of 1.0 in addition raises it to about $5.2\times10^{19}$ cm$^{-3}$. The conductor still lies more than nine times above that. At the conductor's own density, these last inputs give only 0.65 of the attraction needed to bind a pair. This margin is thinner than the ratio of densities suggests. With $\varepsilon=3.7$, an electron mass of 0.40 and a hole mass of 2.7 raise the 0.65 to 0.88, and an infinitely heavy hole brings it to about 1. For the finite masses used above, the conductor has no exciton bound below the band edge in this static model, while the calculated critical densities themselves span a factor of more than twenty. In so degenerate a gas the relevant edge is the Fermi edge. If that edge is sharp, blocking lets the same equation bind a pair just below it, by about $2\times10^{-6}$ eV for $\varepsilon=8.5$ and hole mass 0.6 and about $3\times10^{-3}$ eV for $\varepsilon=3.7$ and hole mass 1.0, both far below $k_BT$ at 300 K. Nonlinear and dynamic screening, scattering and disorder are not included in the calculated densities.

## Values computed for the example and the checks

```
critical g = 1.679808
critical length, shooting = 0.83990 a_X
critical length, momentum space = 0.83990 a_X
inverse critical length = 1.19061 1/a_X
analytic lower bound = 0.80447 a_X
analytic upper bound = 0.84027 a_X
2s threshold = 3.2236 a_X, 2p threshold = 4.5410 a_X
final slope, u'(0)=1, lam 0.80 a_X = 0.02370
final slope, u'(0)=1, lam 0.88 a_X = -0.02208
binding at lam 0.9 a_X = 0.003515 exciton Ry
binding at lam 1.0 a_X = 0.020572 exciton Ry
binding at lam 2.0 a_X = 0.296234 exciton Ry
binding at lam 5.0 a_X = 0.653617 exciton Ry
binding at lam 10.0 a_X = 0.814116 exciton Ry
threshold integral I = 0.44124
k/(g-g_c) at g-g_c = 0.01: 0.44147
ZnO inputs (rough): eps 8.5, eps_inf 3.7
masses: electron 0.28, hole 0.6, reduced 0.1909 m_e
temperature = 300 K, kT = 0.02585 eV
exciton Bohr radius = 2.356 nm
exciton Rydberg = 0.0360 eV
critical length = 1.979 nm = 19.79 angstrom
critical density, Yukawa 300 K = 4.342e+18 cm^-3
chemical potential / kT there = 0.561
occupation of lowest state there = 0.637
Debye-formula density = 3.101e+18 cm^-3
zero-temperature density = 1.130e+18 cm^-3
density with RPA screening = 5.034e+18 cm^-3
density with RPA and blocking = 2.183e+18 cm^-3
shift of the last on a finer mesh = -0.0004 percent
Yukawa density with eps_inf = 1.792e+19 cm^-3
exciton Rydberg with eps_inf = 0.1897 eV
Yukawa density, electron mass +10% = 4.906e+18 cm^-3
LO phonon energy (rough input) = 0.072 eV
plasmon energy at critical density = 0.0502 eV
mobility (rough input) = 30 cm2/Vs
scattering width hbar/tau = 0.1378 eV
light doping 1e+17 cm^-3: lam = 11.072 nm
  lam/a_X = 4.699, binding = 0.0228 eV
conductor 5e+20 cm^-3: lam = 0.717 nm
  lam/a_X = 0.304
```
